# Reflectance dip and critical coupling of a surface plasmon: solution key

## Question

A prism of real index $n_p$ fills $z<0$, a film of thickness $d$ fills $0<z<d$, and a third medium fills $z>d$. One of the last two media is a metal, the other a lossless dielectric. In the Kretschmann arrangement the film is the metal. In the Otto arrangement the film is the dielectric gap. A p-polarised plane wave arrives through the prism at angle $\theta$ from the normal.

(a) Find the amplitude reflection coefficient of the stack. [4 marks]
(b) Find the surface plasmon polariton (SPP) of the single metal–dielectric interface and its damping. [4 marks]
(c) Expand the reflection coefficient about the SPP pole. [5 marks]
(d) Obtain the reflectance $R$ near the resonance. [5 marks]
(e) Find the film thickness at which $R$ reaches zero. [4 marks]
(f) Evaluate the result for a model metal film at a vacuum wavelength of 785 nm. [3 marks]

## Premises and conventions

- All media are linear, isotropic, non-magnetic and local, with flat interfaces. Fields vary as $e^{i(k_xx-\omega t)}$, so absorption means a positive imaginary part of the permittivity.
- $k_0=\omega/c$ and $k_x=n_pk_0\sin\theta$. The relative permittivities are $\varepsilon_p=n_p^2$ for the prism, $\varepsilon_d>0$ for the dielectric and $\varepsilon_m=-M+i\varepsilon''$ for the metal, with $M>\varepsilon_d$ and $\varepsilon''>0$.
- Indices 0, 1, 2 denote prism, film and third medium. In media 1 and 2, $\kappa_j=\sqrt{k_x^2-\varepsilon_jk_0^2}$ with $\mathrm{Re}\,\kappa_j>0$. In the prism, $\kappa_0=-ik_{z}$ with $k_z=\sqrt{\varepsilon_pk_0^2-k_x^2}>0$.
- The resonance lies in the range $\sqrt{\varepsilon_d}\,k_0<k_x<n_pk_0$. The wave then propagates in the prism and is evanescent in the dielectric.
- Metal loss and coupling through the film are weak. A small parameter $\eta$ makes this precise: $\varepsilon''$, $e^{-2\kappa_1d}$ and the distance of $k_x$ from the resonance are all proportional to $\eta$, and the leading term as $\eta\to0$ is kept.

## (a) Reflection coefficient

For p polarisation the magnetic field is $H_y(z)$. Maxwell's equation $\nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\mathbf E$ gives $E_x\propto\varepsilon^{-1}\partial_zH_y$. Hence $H_y$ and $\varepsilon^{-1}\partial_zH_y$ are continuous at each interface. Define

$$a_j=\frac{\kappa_j}{\varepsilon_j},\qquad r_{ij}=\frac{a_i-a_j}{a_i+a_j}.$$

At a single interface at $z=0$, the fields $e^{-\kappa_iz}+re^{\kappa_iz}$ and $te^{-\kappa_jz}$ give $1+r=t$ and $a_i(1-r)=a_jt$. Their solution is $r=r_{ij}$.

In the film, the ratio of the returning to the forward wave at $z=d$ is therefore $r_{12}$. Thus

$$H_y=F\left(e^{-\kappa_1z}+w\,e^{\kappa_1z}\right),\qquad w=r_{12}e^{-2\kappa_1d}.$$

Continuity at $z=0$ requires

$$1+r=F(1+w),\qquad a_0(1-r)=a_1F(1-w).$$

Eliminating $F$ gives

$$r=\frac{a_0(1+w)-a_1(1-w)}{a_0(1+w)+a_1(1-w)}
=\frac{r_{01}+r_{12}e^{-2\kappa_1d}}{1+r_{01}r_{12}e^{-2\kappa_1d}}. \tag{1}$$

The incident and reflected waves travel in the same lossless medium with equal $|k_z|$, so $R=|r|^2$.

## (b) SPP of the single interface

A field bound to the interface between media 1 and 2 exists without an incoming wave when $r_{12}$ has a pole:

$$\frac{\kappa_1}{\varepsilon_1}+\frac{\kappa_2}{\varepsilon_2}=0.$$

Moving one term to the other side, squaring and inserting $\kappa_j^2=k_x^2-\varepsilon_jk_0^2$ gives

$$k_x^2(\varepsilon_2^2-\varepsilon_1^2)=k_0^2\varepsilon_1\varepsilon_2(\varepsilon_2-\varepsilon_1).$$

Division by the non-zero factor $\varepsilon_2^2-\varepsilon_1^2$ yields

$$k_{\rm spp}^2=k_0^2\frac{\varepsilon_m\varepsilon_d}{\varepsilon_m+\varepsilon_d}. \tag{2}$$

First set $\varepsilon''=0$ and call the root $k'$:

$$k'=k_0\sqrt{\frac{M\varepsilon_d}{M-\varepsilon_d}}.$$

At this root,

$$\kappa_m=Ma,\qquad \kappa_d=\varepsilon_da,\qquad a=\frac{k_0}{\sqrt{M-\varepsilon_d}}. \tag{3}$$

Both decay constants are positive, and $\kappa_m/(-M)+\kappa_d/\varepsilon_d=-a+a=0$. The root therefore satisfies the original condition as well as its square. The prism can excite it if $n_pk_0>k'$.

Now restore the loss. Equation (2) is equivalent to $k_{\rm spp}^{-2}=k_0^{-2}(\varepsilon_m^{-1}+\varepsilon_d^{-1})$. Differentiation with respect to $\varepsilon_m$ gives

$$\frac{dk_{\rm spp}}{d\varepsilon_m}=\frac{k_{\rm spp}^3}{2k_0^2\varepsilon_m^2}.$$

This derivative is real at $\varepsilon_m=-M$. To first order in $\varepsilon''$ the real part stays at $k'$, while the imaginary part is

$$\Gamma_i=\mathrm{Im}\,k_{\rm spp}=\frac{k'^3\varepsilon''}{2k_0^2M^2}. \tag{4}$$

This is the internal damping of the SPP amplitude per unit length.

## (c) Expansion about the pole

Let $v=1/r_{12}=(a_1+a_2)/(a_1-a_2)$. Multiplying numerator and denominator of (1) by $v$ gives

$$r=\frac{r_{01}v+e^{-2\kappa_1d}}{v+r_{01}e^{-2\kappa_1d}}. \tag{5}$$

The function $v$ is smooth near the SPP and vanishes at $k_x=k_{\rm spp}$. Since $a_2=-a_1$ there, its first-order expansion is

$$v=\frac{k_x-k_{\rm spp}}{C},\qquad
C=\frac{2a_1}{\partial(a_1+a_2)/\partial k_x}. \tag{6}$$

To leading order $C$ may be evaluated without loss at $k'$. Let $s=-1$ for Kretschmann and $s=+1$ for Otto, so that $a_1=sa$. From $\partial\kappa_j/\partial k_x=k_x/\kappa_j$ and (3),

$$\frac{\partial(a_1+a_2)}{\partial k_x}
=\frac{k'}{\kappa_d\varepsilon_d}-\frac{k'}{\kappa_mM}
=\frac{k'}{a}\,\frac{M^2-\varepsilon_d^2}{M^2\varepsilon_d^2}.$$

Using $a^2=k_0^2/(M-\varepsilon_d)$ and $M^2\varepsilon_d^2=k'^4(M-\varepsilon_d)^2/k_0^4$,

$$C=sC_0,\qquad C_0=\frac{2k'^3}{k_0^2(M+\varepsilon_d)}. \tag{7}$$

The factors $r_{01}$ and $e^{-2\kappa_1d}$ remain. Replacing $r_{01}$ by its lossless value at $k'$ makes an error of order $\eta$. Replacing $\kappa_1$ by its lossless value at $k'$ changes the exponent by an amount of order $\eta d$. Because $d$ grows as $\ln(1/\eta)$, this change also tends to zero. From here on $\kappa_1$ is this real value: $Ma$ for Kretschmann and $\varepsilon_da$ for Otto. Write

$$T=e^{-2\kappa_1d}.$$

Define $q=k_z/\varepsilon_p$ at $k_x=k'$. Then $a_0=-iq$, and

$$r_{01}=\frac{-iq-sa}{-iq+sa}=\rho-isS,\qquad
\rho=\frac{q^2-a^2}{q^2+a^2},\qquad S=\frac{2aq}{q^2+a^2}. \tag{8}$$

Here $\rho^2+S^2=1$, so $|r_{01}|=1$ and $1/r_{01}=r_{01}^*$. Equations (5) and (6) become

$$r=r_{01}\,\frac{k_x-k_{\rm spp}+C\,r_{01}^*T}{k_x-k_{\rm spp}+C\,r_{01}T}. \tag{9}$$

## (d) Reflectance near the resonance

Since $s^2=1$, (7) and (8) give

$$C\,r_{01}=sC_0\rho-iC_0S,\qquad C\,r_{01}^*=sC_0\rho+iC_0S.$$

Define the radiative damping and the resonance position by

$$\Gamma_r=C_0S\,e^{-2\kappa_1d},\qquad
k_{\rm res}=k'-sC_0\rho\,e^{-2\kappa_1d}. \tag{10}$$

With $k_{\rm spp}=k'+i\Gamma_i$, equation (9) reads

$$r=r_{01}\,\frac{k_x-k_{\rm res}-i(\Gamma_i-\Gamma_r)}{k_x-k_{\rm res}-i(\Gamma_i+\Gamma_r)}.$$

The prism thus moves the pole in two ways. It shifts the real part from $k'$ to $k_{\rm res}$, and it adds $\Gamma_r$ to the imaginary part. Since $a$, $q$ and $C_0$ are positive, so is $\Gamma_r$. The denominator therefore has no zero at real $k_x$.

Taking the squared modulus,

$$R=\frac{(k_x-k_{\rm res})^2+(\Gamma_i-\Gamma_r)^2}{(k_x-k_{\rm res})^2+(\Gamma_i+\Gamma_r)^2}.$$

The numerator equals the denominator minus $4\Gamma_i\Gamma_r$. Therefore

$$\boxed{R=1-\frac{4\Gamma_i\Gamma_r}{(k_x-k_{\rm res})^2+(\Gamma_i+\Gamma_r)^2}} \tag{11}$$

This is a Lorentzian dip in $k_x$. Its full width at half depth is $2(\Gamma_i+\Gamma_r)$.

## (e) Critical coupling

At $k_x=k_{\rm res}$ the reflectance is

$$R_{\min}=\left(\frac{\Gamma_i-\Gamma_r}{\Gamma_i+\Gamma_r}\right)^2.$$

It vanishes if and only if $\Gamma_r=\Gamma_i$. Equation (10) then requires $e^{-2\kappa_1d}=\Gamma_i/(C_0S)$. With (4) and (7), the optimum thickness is

$$\boxed{d^*=\frac{1}{2\kappa_1}\ln\frac{C_0S}{\Gamma_i}
=\frac{1}{2\kappa_1}\ln\frac{4M^2S}{(M+\varepsilon_d)\,\varepsilon''}} \tag{12}$$

It is positive when the argument of the logarithm exceeds 1.

The logarithm is the same for both arrangements, so (3) gives

$$\frac{d^*_{\rm Otto}}{d^*_{\rm Kretschmann}}=\frac{\kappa_m}{\kappa_d}=\frac{M}{\varepsilon_d}.$$

At another thickness, $\Gamma_r/\Gamma_i=e^{-2\kappa_1(d-d^*)}$, and hence

$$R_{\min}=\tanh^2[\kappa_1(d-d^*)]. \tag{13}$$

For $d<d^*$ radiative damping exceeds internal damping, and for $d>d^*$ the order is reversed. Both cases leave a non-zero minimum.

At critical coupling, $C_0e^{-2\kappa_1d^*}=\Gamma_i/S$. The resonance then lies at

$$k_{\rm res}=k'-s\,\Gamma_i\frac{\rho}{S}
=k'-s\,\Gamma_i\frac{q^2-a^2}{2aq}. \tag{14}$$

## (f) Numerical illustration

Take a model wiring-metal film between a high-index prism and a low-permittivity dielectric, at a vacuum wavelength of 785 nm. The assumed parameters are $n_p=$ 1.7, $\varepsilon_d=$ 1.8, $M=$ 22 and $\varepsilon''=$ 1.5. The results belong to this model.

**Resonance and damping.** Equations (2)–(4), (7) and (8) give:

| Quantity | Value |
|---|---|
| $k'/k_0$ | 1.400 |
| $a/k_0$ | 0.222 |
| $q/k_0$ | 0.334 |
| $S$ | 0.923 |
| $C_0/k_0$ | 0.231 |
| $\Gamma_i/k_0$ | 0.00425 |

The value of $k'/k_0$ is below $n_p$, so the prism can reach the resonance.

**Optimum thickness.** The argument of the logarithm in (12) is 50.1. For the Kretschmann film,

$d^*=$ 49.9 nm.

With the same three media in the Otto arrangement, the optimum dielectric gap is 610 nm.

**Angle and width.** For the Kretschmann film, (14) with $s=-1$ gives $k_{\rm res}/k_0=$ 1.402. From $\sin\theta=k_{\rm res}/(n_pk_0)$ the dip lies at $\theta=$ 55.55°. At critical coupling, half depth occurs at $k_x=k_{\rm res}\pm2\Gamma_i$. Converting both values to angles gives a full width of 1.01°.

**Thickness error.** If the film is 10 nm thicker or thinner than $d^*$, equation (13) gives $R_{\min}=$ 0.139.

**Check against the unexpanded formula.** Equation (1), with the complex metal permittivity and $d=d^*$, has its minimum near the resonance at $\theta=$ 55.58°. The reflectance there is 1.5 × 10⁻⁴, which is below one per cent. For this model, the thickness from (12) therefore brings the full three-layer reflectance close to zero.